# Oxygen diffusivity in silica from the parabolic rate of oxide growth

A silicon wafer in hot oxygen covers itself with silica. The gas cannot reach the silicon directly: oxygen molecules must dissolve in the outer surface of the oxide, cross it, and react at the buried interface. The thicker the oxide, the slower it grows. The rate at which growth slows down therefore contains the mobility of the molecules, although what is measured is a thickness and not a molecular motion.

Suppose the parabolic rate coefficient is $B=0.0117\ \mu\mathrm{m^2/h}$, the density of dissolved $\mathrm{O_2}$ in equilibrium with the gas is $C^*=5\times10^{16}\ \mathrm{cm^{-3}}$, and the density of oxygen molecules bound in the oxide is $N=2.2\times10^{22}\ \mathrm{cm^{-3}}$. All three belong to the same temperature, and $B$ and $C^*$ to the same gas pressure. What is the diffusivity $D$ of molecular oxygen in the silica? Laboratory units are the natural ones here.

## The estimate

Let the oxide have thickness $x$. If diffusion is the slow stage, the dissolved density is near $C^*$ at the outer surface and near zero at the silicon. Its gradient has magnitude $C^*/x$, so the number of molecules arriving per unit area and time is

$$F\approx\frac{DC^*}{x}.$$

To thicken the oxide by $dx$, each unit of area must receive $N\,dx$ molecules. Hence

$$N\frac{dx}{dt}\approx\frac{DC^*}{x},\qquad x\,dx\approx\frac{DC^*}{N}\,dt,\qquad x^2\approx\frac{2DC^*}{N}\,t .$$

The factor 2 comes from $\int x\,dx=x^2/2$. The coefficient of $t$ is $B$, so

$$B=\frac{2DC^*}{N},\qquad D=\frac{BN}{2C^*}. \tag{1}$$

With $1\ \mu\mathrm{m^2}=10^{-8}\ \mathrm{cm^2}$ and $1\ \mathrm h=3600\ \mathrm s$,

$$B=\frac{0.0117\times10^{-8}\ \mathrm{cm^2}}{3600\ \mathrm s}=3.25\times10^{-14}\ \mathrm{cm^2/s},$$

$$\frac{N}{2C^*}=\frac{2.2\times10^{22}}{2\times5\times10^{16}}=2.2\times10^5,$$

$$D=2.2\times10^5\times3.25\times10^{-14}\ \mathrm{cm^2/s}\approx7.2\times10^{-9}\ \mathrm{cm^2/s}=7.2\times10^{-13}\ \mathrm{m^2/s}.$$

Since the solubility is given to one figure, the estimate is $D\approx7\times10^{-9}\ \mathrm{cm^2/s}$.

Both $B$ and $D$ have the dimension of area per time, but they differ by a factor of $2.2\times10^5$. The coefficient $B$ describes an interface that advances only as fast as it is fed. Each new layer of oxide binds far more oxygen than an equally thick layer holds in solution, so the interface creeps while the molecules move quickly.

## What the two densities count

The ratio $N/C^*$ is meaningful if both densities count the same thing. Here both count $\mathrm{O_2}$ molecules. The reaction

$$\mathrm{Si}+\mathrm{O_2}\rightarrow\mathrm{SiO_2}$$

binds one molecule per formula unit, so $N$ is the number of formula units per volume of oxide. A rough mass density $\rho=2.2\ \mathrm{g/cm^3}$ and the molar mass $M=60.084\ \mathrm{g/mol}$ give

$$N=\frac{\rho N_A}{M}\approx2.2\times10^{22}\ \mathrm{cm^{-3}},$$

where $N_A$ is the Avogadro constant. This agrees with the given value and confirms that it counts molecules. Counting bound oxygen as atoms while counting dissolved oxygen as molecules would double $N$, and with it $D$.

## The full transport problem

The estimate made two assumptions: that diffusion is the slow stage, and that the concentration profile is a straight line although the oxide is growing. To examine them, take growth in one dimension, with constant temperature, pressure, $D$ and $C^*$. The mobile species is the neutral molecule, and there are no traps.

Measure $z$ from the outer surface into the oxide. New oxide is made at the silicon side, at $z=x(t)$. It takes more room than the silicon it replaces, so the old oxide is pushed outward as seen from the wafer. In coordinates fixed to the old oxide, however, that oxide is at rest, and the dissolved density $C(z,t)$ obeys the diffusion equation without a flow term:

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial z^2},\qquad 0<z<x(t). \tag{2}$$

The flux toward the silicon is $J=-D\,\partial C/\partial z$, which is positive because $C$ falls with $z$.

At the outer surface, let exchange with the gas be proportional to the departure from equilibrium, with a velocity $h$:

$$J(0,t)=h(C^*-C_0),\qquad C_0=C(0,t). \tag{3}$$

At the silicon, let the reaction be of first order in the local density $C_i=C(x,t)$, with a velocity $k$. Reacted molecules become bound oxygen:

$$N\frac{dx}{dt}=kC_i. \tag{4}$$

During $dt$, the arriving molecules must supply the bound oxygen $N\,dx$ and also the dissolved oxygen $C_i\,dx$ in the newly made layer. Therefore

$$J(x,t)=(N+C_i)\frac{dx}{dt}=\left(k+\frac{dx}{dt}\right)C_i, \tag{5}$$

where the second form uses equation (4).

## Why the profile is nearly straight

Define $\varepsilon=C^*/N$, which is $2.27\times10^{-6}$ here. Write $C=C^*u(y,t)$ with $y=z/x(t)$, so that the oxide always occupies $0<y<1$. At fixed $z$, the coordinate $y$ changes at the rate $-y\dot x/x$, where the dot denotes a time derivative. The chain rule turns equation (2) into

$$\frac{\partial^2u}{\partial y^2}=\frac{x^2}{D}\frac{\partial u}{\partial t}-\frac{x\dot x}{D}\,y\frac{\partial u}{\partial y}. \tag{6}$$

The estimate gave $x\dot x\approx DC^*/N=D\varepsilon$, so the last term is of order $\varepsilon$. Surface exchange and reaction add further resistance and make $x\dot x$ smaller still. Once the initial profile has relaxed, $u$ changes because $x$ changes, on the time scale $x/\dot x$. The first term on the right is then of order $(x^2/D)(\dot x/x)=x\dot x/D$, again at most of order $\varepsilon$. In equation (5), the added velocity is small too: $\dot x/k=C_i/N\leq\varepsilon$, as long as $C_i\leq C^*$.

To leading order in $\varepsilon$, then, $\partial^2u/\partial y^2=0$ and the profile is straight. This is the quasi-steady approximation. A film of $0.1\ \mu\mathrm m$ shows the separation of time scales:

$$\frac{x^2}{2D}=7.0\times10^{-3}\ \mathrm s,\qquad \frac{x^2}{B}=3.1\times10^3\ \mathrm s.$$

The first is a diffusion time across the film; the second is the time diffusion-limited growth needs to build it. Their ratio is $B/(2D)=C^*/N=\varepsilon$. The profile adjusts to each new thickness long before the thickness changes appreciably.

## The linear-parabolic law

With a straight profile, the same flux $F$ passes through all three stages:

$$F=h(C^*-C_0)=\frac{D}{x}(C_0-C_i)=kC_i.$$

Solve each equality for its difference in density:

$$C^*-C_0=\frac Fh,\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac Fk.$$

Adding the three removes the unknown $C_0$ and $C_i$:

$$C^*=F\left(\frac1h+\frac xD+\frac1k\right). \tag{7}$$

The stages act as resistances in series, and only the middle one grows with thickness. Now insert $F=N\,dx/dt$:

$$N\left(\frac1h+\frac1k+\frac xD\right)dx=C^*\,dt.$$

Multiplying by $2D/N$ gives

$$(A+2x)\,dx=B\,dt,\qquad A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.$$

If the thickness at $t=0$ is $x_s$, integration yields

$$x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_s^2+Ax_s}{B}. \tag{8}$$

This is the Deal-Grove law. The velocities $k$ and $h$ enter $A$ but not $B$. Equation (1) therefore holds in this model even when reaction or surface exchange is not fast, provided $B$ is the coefficient in equation (8).

The two limits show where the information about $D$ resides. For $x\gg A$ the quadratic term dominates, and the law becomes $x^2\approx B(t+\tau)$. For $x\ll A$ it becomes $x\approx(B/A)(t+\tau)$, with

$$\frac BA=\frac{C^*}{N(1/k+1/h)}.$$

Here $D$ has cancelled: in this model a very thin film grows at a rate set by its surfaces and says nothing about diffusion. Real films in dry oxygen grow faster than equation (8) predicts through roughly the first 20 to 30 nm. For them the law should be fitted only to thicker films, with $\tau$ as a free constant.

Between these limits, $B$ can be obtained from three thicknesses of one growing film. Subtract equation (8) at time $t_1$ from the same equation at $t_2$ and divide by $B(x_2-x_1)$:

$$s_{12}\equiv\frac{t_2-t_1}{x_2-x_1}=\frac{x_1+x_2+A}{B}.$$

The same step for $t_2$ and $t_3$ gives $s_{23}=(x_2+x_3+A)/B$. Their difference contains neither $A$ nor $\tau$:

$$s_{23}-s_{12}=\frac{x_3-x_1}{B},\qquad B=\frac{x_3-x_1}{s_{23}-s_{12}}. \tag{9}$$

Because it rests on a difference of slopes, this formula magnifies errors of measurement. Take a film with the given $B$ and $A=0.1\ \mu\mathrm m$, grown from bare silicon within the model and measured after 5, 20 and 40 h. An error of 1 % in the middle thickness alone changes the inferred $B$ by 8 to 10 %. A fit to many thicknesses is therefore safer.

## How large is the error of the straight profile?

The neglected terms are of order $\varepsilon$. Their coefficient can be found when reaction and surface exchange are both fast, so that $C_0=C^*$ and $C_i=0$. There is then no fixed length in the problem, which suggests a solution that keeps its shape:

$$C=f(\eta),\qquad \eta=\frac{z}{2\sqrt{Dt}},\qquad x=2\lambda\sqrt{Dt},$$

with a constant $\lambda$. Since $\partial\eta/\partial t=-\eta/(2t)$, equation (2) becomes

$$-\frac{\eta}{2t}f'=D\,\frac{f''}{4Dt},\qquad\text{or}\qquad f''=-2\eta f'.$$

One integration gives $f'\propto e^{-\eta^2}$ and a second gives an error function. Fitting $f(0)=C^*$ and $f(\lambda)=0$,

$$C=C^*\left[1-\frac{\operatorname{erf}\eta}{\operatorname{erf}\lambda}\right].$$

With $d\operatorname{erf}\eta/d\eta=(2/\sqrt\pi)e^{-\eta^2}$ and $\partial\eta/\partial z=1/(2\sqrt{Dt})$, the flux at the interface is

$$J(x,t)=\frac{C^*}{\sqrt\pi}\sqrt{\frac Dt}\,\frac{e^{-\lambda^2}}{\operatorname{erf}\lambda}.$$

By equation (5) with $C_i=0$, this equals $N\dot x=N\lambda\sqrt{D/t}$. The time cancels, which confirms the assumed form, and leaves

$$\sqrt\pi\,\lambda\,e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon. \tag{10}$$

For small $\lambda$, use $\operatorname{erf}\lambda=(2/\sqrt\pi)(\lambda-\lambda^3/3+\dots)$ and $e^{\lambda^2}=1+\lambda^2+\dots$:

$$2\lambda^2\left(1-\frac{\lambda^2}{3}\right)(1+\lambda^2)+\dots=2\lambda^2+\frac{4\lambda^4}{3}+\dots=\varepsilon.$$

In terms of $w=2\lambda^2$ this reads $w+w^2/3+\dots=\varepsilon$, so $w=\varepsilon-\varepsilon^2/3+\dots$. Since $B=x^2/t=4\lambda^2D=2Dw$,

$$B=\frac{2DC^*}{N}\left(1-\frac\varepsilon3+\dots\right). \tag{11}$$

The factor $1/3$ has a direct meaning. Insert the straight profile $C=C^*(1-z/x)$ into the conservation law $\partial C/\partial t=-\partial J/\partial z$. At fixed $z$ the density rises at the rate $C^*z\dot x/x^2$, because the growing film makes the profile less steep. The flux at depth $z$ must feed this rise everywhere deeper down:

$$J(z)=N\dot x+\int_z^x\frac{C^*z'\dot x}{x^2}\,dz'=N\dot x+\frac{C^*\dot x}{2}\left(1-\frac{z^2}{x^2}\right).$$

Integrating $J=-D\,\partial C/\partial z$ across the film gives $DC^*$ on the diffusion side. On the other side, $1-z^2/x^2$ has the mean value $2/3$, so

$$DC^*=x\dot x\left(N+\frac{C^*}{3}\right).$$

To first order in $\varepsilon$ this is equation (11). Filling the oxide with dissolved gas acts like a slightly larger demand for oxygen, and growth is slower. For the given densities the relative change in $B$ is $-7.6\times10^{-7}$, far below any uncertainty in the data.

## Comparison with the full problem

Equations (2) to (5) were also integrated numerically without assuming a straight profile. The estimated $D$ was put in, together with two different pairs of $k$ and $h$, chosen so that $A$ should be $0.10$ and $0.02\ \mu\mathrm m$. Growth began at $0.001\ \mu\mathrm m$, and equation (9) was applied to three later thicknesses. Both runs returned $B=0.0117\ \mu\mathrm{m^2/h}$ and the expected $A$. After 5 h the films were $0.197$ and $0.232\ \mu\mathrm m$ thick: the surface resistances changed the thickness but not the inferred diffusivity.

At such a small $\varepsilon$ these runs cannot reveal the correction in equation (11). A model case with $\varepsilon=0.5$, which does not describe silica, makes the effect visible. The straight-profile formula gives $B/D=2\varepsilon=1$, equation (10) gives $0.8641$, and the numerical integration with fast surface processes gives $0.8640$. The straight profile fails there because the dissolved oxygen is no longer a small part of the demand. The numerical output lists these comparisons.

## What can spoil the estimate

The first danger is a wrong $B$. Dividing $x^2$ by $t$ for a single film is not the same as finding the coefficient in equation (8). Writing that equation as $x(x+A)=B(t+\tau)$ gives

$$\frac{x^2}{t}=B\,\frac{x}{x+A}\left(1+\frac\tau t\right).$$

When $\tau\ll t$, as in the model films grown from nearly bare silicon, the result is too small by the factor $x/(x+A)$. The model film with $A=0.1\ \mu\mathrm m$ has

$$\frac{x}{x+A}=\frac{0.197}{0.197+0.1}\approx0.66$$

after 5 h. Its $x^2/t$ is $0.0078\ \mu\mathrm{m^2/h}$, which would give $D\approx4.8\times10^{-9}\ \mathrm{cm^2/s}$, about one third too low. The size of this error depends on $A$, which was chosen freely here. With $A=0.165\ \mu\mathrm m$ and $\tau=0.37$ h, the values Deal and Grove list beside this $B$ for dry oxygen at 1000 °C, $x^2/t$ after 5 h is only $0.56\,B$. A thick initial oxide works in the other direction through $\tau/t$.

The second danger is the solubility. For small independent changes, equation (1) gives

$$\frac{\delta D}{D}=\frac{\delta B}{B}+\frac{\delta N}{N}-\frac{\delta C^*}{C^*}.$$

If the true $C^*$ is 20 % below the stated value, $D$ becomes $8.9\times10^{-9}\ \mathrm{cm^2/s}$; if it is 20 % above, $D$ becomes $6.0\times10^{-9}\ \mathrm{cm^2/s}$. The changes are unequal because $D$ varies as $1/C^*$. The 20 % is an illustration, not an error bar: rounding of the one-figure value alone, $4.5$ to $5.5\times10^{16}\ \mathrm{cm^{-3}}$, spans $7.9$ to $6.5\times10^{-9}\ \mathrm{cm^2/s}$, and a solubility half as large would double $D$. Growth data alone fix the product $DC^*=BN/2$. They cannot distinguish many slow molecules from few fast ones, so the separate knowledge of $C^*$ is essential.

The meaning of $D$ also depends on what $C^*$ includes. Suppose a constant fraction $p$ of the dissolved molecules is free to move, with diffusivity $D_m$, while the rest sit in traps and exchange rapidly with the free ones. The flux is then

$$J=-D_m\frac{\partial(pC)}{\partial z}=-pD_m\frac{\partial C}{\partial z}.$$

If $C^*$ counts all dissolved molecules, equation (1) returns the effective value $pD_m$, not the mobility of a free molecule.

Finally, the derivation needs a $D$ that stays the same throughout the film and during growth. If stress or a change in the structure of the oxide alters it with depth or time, the resistance of the film is no longer $x/D$, and equation (8) need not hold. A single number extracted from a fit to equation (8) is then in general only an effective value, which need not equal the diffusivity anywhere in the film. One case is harmless: a slow layer of fixed thickness that travels with the silicon interface adds a constant resistance, which enters $A$ and leaves $B$ tied to the diffusivity of the rest of the film. Within the stated model, the given data lead to $D\approx7\times10^{-9}\ \mathrm{cm^2/s}$, with the solubility, rather than the straight profile, limiting how far that number can be trusted.

## Calculated quantities

```
Given B: 0.0117 um^2/h
Given dissolved O2 density Cs: 5.00e+16 cm^-3
Given bound O2 density N: 2.20e+22 cm^-3
Rough silica mass density: 2.2 g/cm^3
Molar mass of SiO2: 60.084 g/mol
N from mass density: 2.205e+22 cm^-3
eps = Cs/N: 2.273e-06
B converted: 3.250e-14 cm^2/s
Factor N/(2 Cs) = D/B: 2.200e+05
RESULT D: 7.150e-09 cm^2/s
RESULT D converted: 7.150e-13 m^2/s
Film for time scales: 0.1 um
Diffusion time x^2/(2D): 6.993e-03 s
Growth time x^2/B: 3.077e+03 s
Relative steady-profile correction to B: -7.576e-07
D if Cs is 0.8 times as large: 8.937e-09 cm^2/s
D if Cs is 1.2 times as large: 5.958e-09 cm^2/s
Full simulation, A set to 0.10 um:
  recovered A: 0.10000 um
  recovered B: 0.011700 um^2/h
  thickness after 5 h: 0.1972 um
Full simulation, A set to 0.02 um:
  recovered A: 0.02000 um
  recovered B: 0.011700 um^2/h
  thickness after 5 h: 0.2321 um
Starting thickness in simulations: 0.001 um
x^2/t of film with A = 0.1 um: 0.00778 um^2/h
D wrongly taken from x^2/t: 4.752e-09 cm^2/s
Ratio of wrong D to D: 0.665
Test at eps = 0.5, B/D simulated: 0.8640
Test at eps = 0.5, B/D similarity: 0.8641
Test at eps = 0.5, B/D steady: 1.0000
```
